Appendix: Impact-ionisation rate in Kane's random-k approximation

A.1 Premises and conventions

An electron in the conduction band, in the state with wave vector k₁, creates an electron–hole pair. The initial electron and a valence electron with wave vector k₄ become two conduction electrons with wave vectors k₂ and k₃, and an empty valence state remains. The crystal has volume V and primitive-cell volume Ω, and V is large enough for sums over states to become integrals.

Energies are kinetic energies. E, E₂ and E₃ are measured upward from the conduction-band edge, E₄ is measured downward from the valence-band edge, and Eg is the gap between the edges. The premises are:

(P1) The valence states are full and the final conduction states are empty.

(P2) The transition is caused by a screened, finite-range Coulomb interaction, treated to first order by Fermi's golden rule.

(P3) Random k: consider all final triples (2, 3, 4) with given energies E₂, E₃, E₄ on the energy shell. The fraction of them that conserves crystal momentum is the fraction found when k₄ is drawn at random from the whole Brillouin zone. The mean squared matrix element of the conserving triples is a constant, independent of k₁ and of the energies.

(P4) The final carriers have parabolic bands, so that their densities of states are proportional to the square root of kinetic energy.

A.2 Energy balance

Let Ec and Ev be the band edges, with Ec − Ev = Eg. Before the transition the two electrons have total energy (Ec + E) + (Ev − E₄). Afterwards they have (Ec + E₂) + (Ec + E₃). Equating the two gives

E = Eg + E₂ + E₃ + E₄.   (A1)

With the excess energy Δ = E − Eg, the shell is E₂ + E₃ + E₄ = Δ. All three kinetic energies are non-negative, so the rate vanishes for E < Eg.

A.3 From the golden rule to the densities of states

Let M be the antisymmetrised matrix element between the initial and final two-electron states. The golden rule gives

W = (2π/ħ) (1/2) Σ₂ Σ₃ Σ₄ |M|² δ(Δ − E₂ − E₃ − E₄).   (A2)

Each sum runs over wave vector, spin and, for the conduction electrons, valley. The factor 1/2 is needed because exchanging labels 2 and 3 gives the same final state, which the double sum counts twice.

The volume dependence of |M|² follows from two facts.

First, M contains four Bloch functions, each normalised with a factor V^(−1/2), which together give V^(−2). The integral over the two electron positions contributes one factor V, because the interaction has finite range and only the common position is free to range over the crystal. Hence M is proportional to 1/V when crystal momentum is conserved. Let U² be the mean of V²|M|² over the conserving triples, including all spin and valley assignments. U has the dimension of energy times volume.

Second, lattice periodicity makes M vanish unless k₁ + k₄ = k₂ + k₃ up to a reciprocal-lattice vector. For given k₁, k₂ and k₃, one k₄ in the Brillouin zone satisfies this condition. The zone holds V/Ω wave vectors, so a randomly drawn k₄ satisfies it with probability Ω/V.

By (P3), the average of |M|² over all triples of given energies is therefore

⟨|M|²⟩ = (U²/V²)(Ω/V) = U²Ω/V³.   (A3)

Let ρc and ρv be the densities of states per volume and energy, including spin, with all valleys included in ρc. Each sum in (A2) becomes V times an integral over energy weighted with the density of states. The resulting V³ cancels the V³ in (A3):

W(E) = (π/ħ) U²Ω I(E),   (A4)

I(E) = ∫∫∫ ρc(E₂) ρc(E₃) ρv(E₄) δ(Δ − E₂ − E₃ − E₄) dE₂ dE₃ dE₄.   (A5)

The delta function fixes E₄ = Δ − E₂ − E₃, which must not be negative. This leaves a double integral:

I(E) = ∫₀^Δ dE₂ ∫₀^(Δ−E₂) dE₃ ρc(E₂) ρc(E₃) ρv(Δ − E₂ − E₃).   (A6)

A.4 Density of states of the L valleys

The Brillouin zone of the face-centred cubic lattice has eight L points, at the centres of its hexagonal faces. Opposite points differ by a reciprocal-lattice vector and are equivalent, so there are g = 4 distinct valleys.

Let each valley be an ellipsoid with longitudinal mass m_l and transverse mass m_t. The surface of energy E₂ has semi-axes √(2m_l E₂)/ħ, √(2m_t E₂)/ħ and √(2m_t E₂)/ħ. Its volume in k-space is

(4π/3) (2E₂)^(3/2) (m_l m_t²)^(1/2) / ħ³.

Multiplication by 2g/(2π)³ gives the number of states per volume below E₂, including spin. Its derivative with respect to E₂ is

ρc(E₂) = Cc √E₂,  Cc = g (2m_c)^(3/2)/(2π²ħ³),  m_c = (m_l m_t²)^(1/3).   (A7)

For one spherical valence band of mass m_h, the same steps with g = 1 give

ρv(E₄) = Cv √E₄,  Cv = (2m_h)^(3/2)/(2π²ħ³).   (A8)

A.5 The double integral

Insert (A7) and (A8) into (A6) and write S = Δ − E₂. The inner integral is

J(S) = ∫₀^S √E₃ √(S − E₃) dE₃.

Substitute E₃ = S sin²θ, so that dE₃ = 2S sinθ cosθ dθ and θ runs from 0 to π/2:

J(S) = 2S² ∫₀^(π/2) sin²θ cos²θ dθ = (S²/2) ∫₀^(π/2) sin²(2θ) dθ = πS²/8.   (A9)

The last step uses the value π/4 of the integral of sin²(2θ). The outer integral is then

(π/8) ∫₀^Δ √E₂ (Δ − E₂)² dE₂.

Expanding the square and integrating each power gives

∫₀^Δ √E₂ (Δ² − 2ΔE₂ + E₂²) dE₂ = Δ^(7/2) (2/3 − 4/5 + 2/7) = (16/105) Δ^(7/2).   (A10)

The product of π/8 and 16/105 is 2π/105. Therefore, for E ≥ Eg,

I(E) = (2π/105) Cc² Cv (E − Eg)^(7/2),   (A11)

W(E) = (2π²/105) (U²Ω/ħ) Cc² Cv (E − Eg)^(7/2).   (A12)

Doubling the excess energy multiplies the rate by 2^(7/2) = 11.3.

A.6 Energies of the final carriers

By (P3), the probability of a set of final energies is proportional to the integrand of (A5). Integrating over E₃ with (A9) and normalising with (A10) gives the distribution of E₂:

p(E₂) = 105 √E₂ (Δ − E₂)² / (16 Δ^(7/2)),  0 ≤ E₂ ≤ Δ.   (A13)

The constants Cc and Cv have cancelled, so the distribution does not depend on the masses or on the number of valleys. The remaining weight √(E₂E₃E₄) is symmetric in the three energies. Both electrons and the hole thus have the same distribution and the same mean. Their energies add up to Δ, hence

⟨E₂⟩ = ⟨E₃⟩ = ⟨E₄⟩ = (E − Eg)/3.   (A14)

The spread follows from the second moment of (A13):

⟨E₂²⟩ = (105/16) Δ² (2/7 − 4/9 + 2/11) = (5/33) Δ².

Subtracting the squared mean Δ²/9 leaves the variance (4/99)Δ². The standard deviation of each kinetic energy is therefore 2Δ/(3√11), or 0.201 Δ.

A.7 Numerical illustration: germanium gap with L-valley density of states

The fundamental gap of Ge at 300 K is Eg = 0.66 eV (compiled value, Wing 2021). The other material parameters are assumed and define a model. In units of the free-electron mass, the assumed masses are m_l = 1.6, m_t = 0.08 and m_h = 0.3. The assumed cell volume is Ω = 0.05 nm³, and the assumed coupling is U = 0.05 eV nm³. The initial electron has E = 1.2 eV.

Densities of states. The conduction-band mass per valley is m_c = 0.217 free-electron masses. Equations (A7) and (A8) give Cc = 2.76 and Cv = 1.12, both in nm⁻³ eV^(−3/2).

Excess energy. Δ = E − Eg = 0.540 eV.

Final-state integral. Equation (A11) gives I = 0.0589 nm⁻⁹ eV⁻¹.

Rate. Equation (A4) gives W = 3.52 × 10¹⁰ s⁻¹, which corresponds to a mean time 1/W = 28.4 ps before ionisation when no other process acts.

Final energies. Each of the three carriers has a mean kinetic energy of 0.180 eV, with a standard deviation of 0.109 eV.

The largest kinetic energy that a final electron can receive is Δ, which here is smaller than Eg. By (A1), neither final electron can ionise again unless it first gains energy. The rate scales as U²Ω and belongs to the model with its assumed parameters, whereas the mean energies follow from E, the compiled gap and the square-root form of the densities of states.